OFF-DIAGONAL LAGRANGE MULTIPLIERS IN A 1s²2s SYSTEM

In restricted open-shell Hartree–Fock theory, a 1s²2s system has one doubly occupied orbital and one singly occupied orbital. The two obey different equations. The condition that keeps them orthogonal enters both equations through off-diagonal Lagrange multipliers.

Conventions

The nuclei are fixed, the Hamiltonian is nonrelativistic, and the wave function is one determinant. The constant repulsion between the nuclei is left out of all energies. We use atomic units: energies are in hartree (27.21 eV) and lengths in bohr (52.9 pm).

The orbitals φ₁ and φ₂ are real and orthonormal, with occupations n₁ = 2 and n₂ = 1. In an atom they are 1s and 2s. In a diatomic molecule they are 1σ and 2σ.

The one-electron operator is h = −½∇² + v, where v is the attraction to all nuclei. We write ⟨f|g⟩ for the integral of fg over space, ⟨i|O|j⟩ for ⟨φᵢ|Oφⱼ⟩, and hᵢⱼ for ⟨i|h|j⟩. The product of two orbitals acts as a charge distribution with the potential

Vᵢⱼ(r) = ∫ φᵢ(r′)φⱼ(r′) / |r − r′| d³r′.

The two-electron integral is the Coulomb energy of two such distributions:

(ij|kl) = ∫ φᵢ(r)φⱼ(r) Vₖₗ(r) d³r.

It is unchanged when the indexes within a pair are swapped, or when the two pairs are swapped. Thus (22|12) = (12|22).

The Coulomb operator Jₖ multiplies a function by Vₖₖ. The exchange operator Kₖ acts as

Kₖf(r) = φₖ(r) ∫ φₖ(r′)f(r′) / |r − r′| d³r′,

so that K₂φ₁ = V₁₂φ₂ and K₁φ₂ = V₁₂φ₁. The operators h, Jₖ and Kₖ are all Hermitian.

Problem 1. The energy

Find the energy of the determinant D₀ = |φ₁↑ φ₂↑ φ₁↓|.

Solution

For orthonormal spin orbitals the Slater–Condon rules apply. Each electron contributes its diagonal element of h, each pair contributes a Coulomb integral, and each pair of equal spin subtracts an exchange integral. The three pairs give

φ₁↑ with φ₁↓:  (11|11)
φ₂↑ with φ₁↓:  (11|22)
φ₁↑ with φ₂↑:  (11|22) − (12|12).

Adding the one-electron terms,

E = 2h₁₁ + h₂₂ + (11|11) + 2(11|22) − (12|12).   (1)

Problem 2. The orbital equations

Make E stationary while the orbitals stay orthonormal. Write each equation so that h has the coefficient 1, and relate the two off-diagonal multipliers.

Solution

There are three constraints: two normalisations and one orthogonality. Each gets one multiplier. With numerical factors chosen for later convenience, the function to be made stationary is

L = E − 2ε₁(⟨φ₁|φ₁⟩ − 1) − ε₂(⟨φ₂|φ₂⟩ − 1) − 2Λ⟨φ₁|φ₂⟩.

Change φ₁ by a small real function δφ₁. Each place where φ₁ stands in an integral gives one first-order term. It stands twice in h₁₁, four times in (11|11), and twice each in (11|22) and (12|12). Therefore

δL = ⟨δφ₁ | 4hφ₁ + 4V₁₁φ₁ + 4V₂₂φ₁ − 2V₁₂φ₂ − 4ε₁φ₁ − 2Λφ₂⟩.

The same count for a change of φ₂ gives

δL = ⟨δφ₂ | 2hφ₂ + 4V₁₁φ₂ − 2V₁₂φ₁ − 2ε₂φ₂ − 2Λφ₁⟩.

Both expressions must vanish for every change. Divide the first by 4 and the second by 2, that is, each by twice the occupation, and define two Fock operators:

F₁ = h + J₁ + J₂ − ½K₂,
F₂ = h + 2J₁ − K₁.   (2)

The orbital equations are then

F₁φ₁ = ε₁φ₁ + λ₁φ₂,   (3a)
F₂φ₂ = ε₂φ₂ + λ₂φ₁,   (3b)

with λ₁ = Λ/2 and λ₂ = Λ. Our sign convention is that the multipliers stand on the right with a plus sign. The index on λ names the equation in which it appears.

The two off-diagonal multipliers come from a single constraint, but the equations were divided by different occupations. Hence the symmetric quantity is occupation times multiplier:

n₁λ₁ = n₂λ₂ = Λ.   (4)

If the orbitals are expanded in a finite basis, δφ₁ and δφ₂ are confined to that basis. Equations (3) then hold after projection on each basis function. Since φ₁ and φ₂ are combinations of the basis functions, projections on the orbitals themselves remain valid.

Problem 3. The values of the multipliers

(a) Express λ₁ and λ₂ through one two-electron integral. (b) Find ε₁ and ε₂. (c) Find what happens to orthogonality if the off-diagonal multipliers are dropped.

Solution

(a) Project (3a) on φ₂ and (3b) on φ₁. Orthonormality removes the terms with ε₁ and ε₂. In the first projection J₁ gives (11|12), while J₂ and K₂ each give (12|22). In the second, J₁ and K₁ each give (11|12). So

λ₁ = ⟨2|F₁|1⟩ = h₁₂ + (11|12) + ½(12|22),   (5a)
λ₂ = ⟨1|F₂|2⟩ = h₁₂ + (11|12).   (5b)

Equation (4) demands 2λ₁ − λ₂ = 0. Call the combination 2⟨2|F₁|1⟩ − ⟨1|F₂|2⟩ by the name B. Stationarity then reads

B = h₁₂ + (11|12) + (12|22) = 0.   (6)

Use (6) to replace h₁₂ + (11|12) by −(12|22) in (5a) and (5b):

λ₁ = −½(12|22) in the 1s equation,
λ₂ = Λ = −(12|22) in the 2s equation.   (7)

Reversing the sign of either orbital reverses both multipliers, so a numerical value needs a stated choice of signs.

If a reflection leaves φ₁ unchanged and reverses φ₂, the product φ₁φ₂ is odd and φ₂² is even. Then (12|22) vanishes, and both multipliers with it.

(b) Project each equation on its own orbital:

ε₁ = h₁₁ + (11|11) + (11|22) − ½(12|12),
ε₂ = h₂₂ + 2(11|22) − (12|12).   (8)

(c) Suppose two normalised functions solve F₁φ₁ = e₁φ₁ and F₂φ₂ = e₂φ₂, with the operators (2) built from those functions. The integral expressions for ⟨2|F₁|1⟩ and ⟨1|F₂|2⟩ in (5) do not depend on orthogonality. Their difference gives

(e₁ − e₂)⟨φ₁|φ₂⟩ = ½(12|22).

The two functions therefore cannot be orthogonal when (12|22) differs from zero.

Problem 4. Mixing the two orbitals

(a) Can a unitary mixing of φ₁ and φ₂ remove the multipliers without changing the state? (b) Find the energy as a function of a real mixing angle, and its minimum.

Solution

(a) Let a unitary 2 × 2 matrix U produce new orbitals, the first of which is φ₁′ = u₁₁φ₁ + u₂₁φ₂. The two up-spin electrons fill both orbitals, so their part of the determinant is multiplied by det U, a phase factor. The down-spin electron moves from φ₁ to φ₁′. A determinant is linear in each orbital, so the new state is

Ψ′ = det U · (u₁₁D₀ + u₂₁D₁),  with D₁ = |φ₁↑ φ₂↑ φ₂↓|.

D₁ is the configuration 1s2s², which is orthogonal to D₀. Keeping the state requires u₂₁ = 0. A unitary 2 × 2 matrix with one vanishing off-diagonal element is diagonal, so it just changes the phases of the orbitals. This leaves the magnitude of (12|22) unchanged. No unitary mixing that preserves the state can remove a nonzero multiplier.

The cause is the difference in occupation. If both orbitals were doubly occupied, the down-spin pair would also be multiplied by det U, and every U would preserve the state.

(b) Start from any real orthonormal pair, stationary or not, and set

φ₁′ = φ₁ cos θ + φ₂ sin θ,
φ₂′ = −φ₁ sin θ + φ₂ cos θ.

The state becomes D₀ cos θ + D₁ sin θ. The energy of D₁ follows from (1) by exchanging the labels 1 and 2. It lies above that of D₀ by

Δ = h₂₂ − h₁₁ + (22|22) − (11|11).

The two determinants differ in the orbital of the down-spin electron. That electron has no exchange with the two up-spin electrons, so the matrix element of the Hamiltonian between D₀ and D₁ is ⟨1|h + J₁ + J₂|2⟩. This is the combination B of (6). Hence

E(θ) = E(0) + Δ sin²θ + B sin 2θ.   (9)

The slope at θ = 0 is 2B. Condition (6) thus says that the energy is stationary against mixing of the closed and the open shell.

For a general starting pair, set the derivative Δ sin 2θ + 2B cos 2θ to zero. For Δ > 0 the minimum lies at

θ* = −½ arctan(2B/Δ),   (10)

where the energy has fallen by ½[√(Δ² + 4B²) − Δ].

In a basis of two functions, this angle is the whole freedom of the orthonormal pair, apart from signs. Equation (10) then solves the self-consistent field problem in one step.

The rotation also changes the integral that fixes the multipliers. To first order φ₁ gains θφ₂ and φ₂ gains −θφ₁, which gives

(1′2′|2′2′) = (12|22) + θ[(22|22) − (11|22) − 2(12|12)] + O(θ²).   (11)

Problem 5. A three-electron ion of large nuclear charge

Take as the basis the hydrogen-like 1s and 2s functions for nuclear charge Z, both positive at the nucleus:

φ₁ = (Z³/π)^(1/2) exp(−Zr),
φ₂ = (Z³/(32π))^(1/2) (2 − Zr) exp(−Zr/2).

Find the mixing angle and the multipliers in this basis as Z becomes large.

Solution

Both functions are eigenfunctions of h, with eigenvalues −Z²/2 and −Z²/8. So h₁₂ = 0 and h₂₂ − h₁₁ = 3Z²/8.

The potential V₁₂ obeys Poisson's equation, which for spherical symmetry reads

(1/r) d²(rV₁₂)/dr² = −4πφ₁φ₂.

The solution that is finite at the nucleus and vanishes at infinity is

V₁₂ = (2√2/27) Z (2 + 3Zr) exp(−3Zr/2).

Integrating it against the densities φ₁² and φ₂² gives

(11|12) = 0.08936 Z,
(12|22) = 0.008582 Z.

Thus B = 0.09794 Z, and the unmixed pair is not stationary.

All lengths scale as 1/Z, so every two-electron integral is proportional to Z. It follows that Δ = 3Z²/8 + O(Z), and (10) gives, to leading order,

θ* = −8B/(3Z²) = −0.261/Z.

By (11), this rotation changes (12|22) by an angle of order 1/Z times integrals of order Z. The change stays bounded while the integral itself grows as Z. From (7), in the limit of large Z,

λ₂/Z → −0.00858,  λ₁/Z → −0.00429.

In this basis the mixing angle tends to zero, while the multipliers grow in proportion to Z.

Problem 6. The tail of the inner orbital

Let the orbitals vary without a basis restriction, so that (3) holds at every point. Find how φ₁ decays far from the nuclei. Assume exponentially decaying orbitals with ε₁ < ε₂ and Λ ≠ 0, and keep the terms in the potentials that fall no faster than 1/r.

Solution

Write out (3), and move the exchange terms to the right:

(−½∇² + v + V₁₁ + V₂₂ − ε₁)φ₁ = ½(V₁₂ + Λ)φ₂,   (12a)
(−½∇² + v + 2V₁₁ − ε₂)φ₂ = (V₁₂ + Λ)φ₁.   (12b)

Each orbital is a source for the other. By (7), Λ = −∫φ₂²V₁₂ d³r. The factor V₁₂ + Λ is therefore the potential V₁₂ minus its mean over the open-shell density.

Now use the multipole expansion. The densities φ₁² and φ₂² each carry unit charge, so V₁₁ and V₂₂ tend to 1/r. The product φ₁φ₂ carries no net charge, because the orbitals are orthogonal, so V₁₂ has no 1/r term. The constant Λ remains at any distance.

Let Q be the total nuclear charge minus 2. On the left of both equations the potential tends to −Q/r, and the far-field equations are

(−½∇² − Q/r)φ₁ = ε₁φ₁ + ½Λφ₂,
(−½∇² − Q/r)φ₂ = Λφ₁ + ε₂φ₂.   (13)

The same operator acts in both lines. The system therefore separates along the eigenvectors of the constant 2 × 2 matrix on the right. Its eigenvalues μ obey (μ − ε₁)(μ − ε₂) = ½Λ², so

μ± = ½(ε₁ + ε₂) ± √[¼(ε₂ − ε₁)² + ½Λ²].   (14)

We take both to be negative, as decaying modes require.

Each mode f obeys (−½∇² − Q/r)f = μf. Insert f = rⁿ exp(−κr) times a function of direction. The constant terms give −½κ² = μ, and the 1/r terms give κ(n + 1) = Q. Hence

κ± = √(−2μ±),  n = Q/κ± − 1.

Since μ₊ lies above μ₋, the mode with κ₊ decays more slowly. The first line of (13) fixes its composition through (μ₊ − ε₁)φ₁ = ½Λφ₂. For Λ ≠ 0 this mode thus enters both orbitals, and it dominates both in every direction in which its amplitude is not zero. In such a direction

φ₂ ∝ r^(Q/κ₊ − 1) exp(−κ₊r),
φ₁/φ₂ → Λ/[2(μ₊ − ε₁)] = −(12|22)/[2(μ₊ − ε₁)].   (15)

Expanding (14) in Λ gives

μ₊ = ε₂ + Λ²/[2(ε₂ − ε₁)] + O(Λ⁴).

The common decay constant thus equals the 2s value √(−2ε₂) up to a correction of second order in Λ, while the ratio φ₁/φ₂ is of first order.

With a nonzero Λ, the far tail of the 1s orbital is a scaled copy of the 2s tail.

Problem 7. Stationary σ orbitals for a model of LiH⁺

LiH⁺ has nuclear charges 3 and 1 and three electrons. Treat the configuration 1σ²2σ in a basis of two functions, a on Li and b on H. Take an assumed distance between the nuclei of 4 bohr (0.212 nm).

Let g(α) = (2α/π)^(3/4) exp(−αr²) be a normalised Gaussian, with r measured from its own nucleus. Each basis function is the normalised, positive combination

N[g(α) + w g(ρα)].

The assumed parameters are w = 0.6 and ρ = 6 for both functions, α = 1.1 bohr⁻² on Li, and α = 0.15 bohr⁻² on H. All numbers that follow belong to this model. Find the stationary orbitals.

Solution

Step 1: integrals. Take two normalised Gaussians with exponents α and β whose centres are a distance d apart. Put p = α + β and m = αβ/p. Their overlap and kinetic-energy integral are

s = (2√(αβ)/p)^(3/2) exp(−md²),
T = m(3 − 2md²)s.

Their product is s times a Gaussian cloud of unit charge and exponent p. The cloud is centred at the mean of the two positions, weighted by α and β. At a distance x from its centre, the unit cloud has the potential

u(p, x) = erf(x√p)/x,  with u(p, 0) = 2√(p/π).

The attraction to a nucleus of charge Z at distance x is −Z s u(p, x). Two such products, with overlaps s and s′, exponents p and p′ and centres a distance x apart, repel with the energy

s s′ u(pp′/(p + p′), x).

Integrals over a and b are weighted sums of these expressions. The overlap of the two basis functions comes out as S = ⟨a|b⟩ = 0.0353.

Step 2: an orthonormal starting pair. Keep a as the inner orbital and remove its component from b:

φ₁ = a,  φ₂ = (b − Sa)/√(1 − S²).

For this pair B = −0.0194 hartree and Δ = 2.26 hartree. B is not zero, so the pair is orthonormal but not stationary.

Step 3: rotation. Since Δ is positive, (10) gives the minimum at θ* = 0.00860 rad. The energy falls by 4.55 meV. The coefficients of the stationary orbitals are

1σ:  0.9997 on a,  0.0086 on b
2σ:  -0.0439 on a,  1.0006 on b.

These coefficients fix the signs: 1σ is positive at Li, and 2σ is positive at H. The integrals in hartree, before → after the rotation, are

h₁₁:  -4.5392 → -4.5390
h₂₂:  -1.2267 → -1.2269
h₁₂:  -0.00118 → 0.02730
(11|11):  1.6690 → 1.6682
(22|22):  0.6171 → 0.6170
(11|22):  0.2492 → 0.2497
(12|12):  0.00047 → 0.00095
(11|12):  -0.01929 → -0.03149
(12|22):  0.00103 → 0.00418

After the rotation, h₁₂, (11|12) and (12|22) add up to zero, as (6) requires.

Problem 8. Multipliers and tail in the LiH⁺ model

Evaluate the multipliers for the orbitals of Problem 7, check the symmetry (4), and find the tail of 1σ that these multipliers imply.

Solution

For the starting pair, the two projections that (4) requires to be equal are

2⟨2|F₁|1⟩ = -0.03992 hartree,
⟨1|F₂|2⟩ = -0.02048 hartree.

They differ by B. For the stationary pair, (5a) and (5b) give

λ₁ = -0.00209 hartree (−56.9 meV) in the 1σ equation,
λ₂ = -0.00418 hartree (−114 meV) in the 2σ equation.

Now 2λ₁ = λ₂, and both sides equal minus the final value of (12|22), in agreement with (7).

The bracket in (11) is 0.367 hartree for the starting pair. The first-order estimate of the final (12|22) is then 0.00419 hartree, against 0.00418 hartree from the full rotation. The rotation supplies the larger part of this integral. The size of the multipliers therefore rests on θ*, and through it on the assumed basis functions.

From (8), the diagonal multipliers are

ε₁ = -2.6216 hartree,  ε₂ = -0.7285 hartree.

The model orbitals are sums of Gaussians and satisfy (3) in projection, not point by point. We therefore obtain the tail by inserting the model's four multipliers into the far-field equations (13), with Q = 2.

By (14), μ₊ lies 4.6 × 10⁻⁶ hartree above ε₂, and κ₊ = 1.21 bohr⁻¹. By (15), both orbitals fall as rⁿ exp(−κ₊r) with n = 0.657, in the fixed ratio

φ₁/φ₂ → −0.00111.

The far tail of 1σ has the decay length 1/κ₊ = 43.8 pm, which it shares with 2σ.